# Turn-on delay of a diode laser, with and without prebias: a program that tests the result

```python
# Turn-on delay of a diode laser after a current step from bias I_b to drive I.
# Result under test (constant carrier lifetime tau, threshold current I_th):
#     t_d = tau * ln((I - I_b) / (I - I_th))
# t_d is the time at which the carrier number reaches its threshold value.
# Independent check: coupled carrier and photon rate equations.
# Further checks: photon build-up lag, and recombination A N + B N^2 + C N^3.
# Internal units: ns, cm, carrier number n, photon number s; currents are
# given as multiples of I_th unless the name ends in _mA.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Device: round values in the regime of a 1.55 um InGaAsP/InP laser
length_um, width_um, thick_um = 300.0, 2.0, 0.05
volume = length_um * width_um * thick_um * 1e-12        # cm^3
N_th, N_tr = 2.0e18, 1.2e18                             # cm^-3
A_s, B_s, C_s = 1.0e8, 1.0e-10, 5.0e-29                 # s^-1, cm^3/s, cm^6/s
confinement, gain_slope, group_index = 0.06, 1.0e-15, 3.6
beta = 3.0e-5            # fraction of recombination emitted into the mode

v_group = const.c * 100 * 1e-9 / group_index            # cm/ns
n_th = N_th * volume
tau = 1e9 / (A_s + B_s * N_th + C_s * N_th**2)          # ns
tau_diff = 1e9 / (A_s + 2 * B_s * N_th + 3 * C_s * N_th**2)
rate_th = n_th / tau                                    # carriers per ns
I_th_mA = const.e * rate_th * 1e9 * 1e3
modal_gain = confinement * gain_slope * (N_th - N_tr)   # cm^-1, equals loss
tau_p = 1 / (v_group * modal_gain)                      # ns


def recomb_constant(n):
    return n / tau


def recomb_density(n):
    N = n / volume
    return volume * 1e-9 * (A_s * N + B_s * N**2 + C_s * N**3)


def gain_rate(n):
    return confinement * v_group * gain_slope * (n / volume - N_tr)


def delay_formula(drive, bias, threshold=1.0):
    return tau * np.log((drive - bias) / (drive - threshold))


def delay_quadrature(drive, bias, recomb, threshold_number=n_th):
    """Time to threshold as an integral over carrier number."""
    start = 0.0
    if bias > 0:
        start = brentq(lambda n: recomb(n) - bias * rate_th,
                       0.0, threshold_number)
    # integration variable is n / n_th
    value, _ = quad(lambda x: n_th / (drive * rate_th - recomb(x * n_th)),
                    start / n_th, threshold_number / n_th, epsabs=1e-12)
    return value


def simulate(drive, bias, recomb):
    """Times at which carriers reach threshold and light its half level."""
    def photons_at_rest(n):
        return beta * recomb(n) / (1 / tau_p - gain_rate(n))

    def imbalance(n):
        return (bias * rate_th - recomb(n)
                - gain_rate(n) * photons_at_rest(n))

    n_start = 0.0
    if bias > 0:
        n_start = brentq(imbalance, 0.0, n_th * (1 - 1e-9))
    half_light = 0.5 * (drive - 1) * rate_th * tau_p

    def rates(t, y):
        n, s = y
        g = gain_rate(n)
        return [drive * rate_th - recomb(n) - g * s,
                (g - 1 / tau_p) * s + beta * recomb(n)]

    def carriers_reach(t, y):
        return y[0] / n_th - 1

    def light_reaches(t, y):
        return y[1] / half_light - 1

    carriers_reach.direction = 1
    light_reaches.direction = 1
    light_reaches.terminal = True
    run = solve_ivp(rates, (0, 6), [n_start, photons_at_rest(n_start)],
                    method="LSODA", rtol=1e-8, atol=[1e-1, 1e-6],
                    max_step=0.01, events=[carriers_reach, light_reaches])
    assert len(run.t_events[0]) > 0 and len(run.t_events[1]) > 0
    return run.t_events[0][0], run.t_events[1][0]


def lag_estimate(drive):
    kappa = (confinement * v_group * gain_slope
             * (drive - 1) * rate_th / volume)          # ns^-2
    half_light = 0.5 * (drive - 1) * rate_th * tau_p
    seed = beta * rate_th * np.sqrt(2 * np.pi / kappa)
    return np.sqrt(2 * np.log(half_light / seed) / kappa)


drive, prebias = 2.0, 0.9
t_zero = delay_formula(drive, 0.0)
t_pre = delay_formula(drive, prebias)

# Carrier delay and photon lag against the coupled rate equations
full = {}
for d, b in [(drive, 0.0), (drive, prebias), (3.0, 0.5)]:
    full[d, b] = simulate(d, b, recomb_constant)
    assert abs(full[d, b][0] / delay_formula(d, b) - 1) < 0.01
    # estimate ignores slope decay and gain saturation: ten percent allowed
    assert abs((full[d, b][1] - full[d, b][0]) / lag_estimate(d) - 1) < 0.10
cross_zero, light_zero = full[drive, 0.0]
cross_pre, light_pre = full[drive, prebias]
lag_zero, lag_pre = light_zero - cross_zero, light_pre - cross_pre
assert abs(lag_pre / lag_zero - 1) < 0.02
assert light_zero / light_pre < t_zero / t_pre

# Density-dependent recombination: quadrature against rate equations
dens_zero = delay_quadrature(drive, 0.0, recomb_density)
dens_pre = delay_quadrature(drive, prebias, recomb_density)
both_zero = simulate(drive, 0.0, recomb_density)
both_pre = simulate(drive, prebias, recomb_density)
assert abs(both_zero[0] / dens_zero - 1) < 0.01
assert abs(both_pre[0] / dens_pre - 1) < 0.01
t_pre_diff = tau_diff * np.log((drive - prebias) / (drive - 1))
# differential lifetime varies slightly between bias and threshold
assert abs(t_pre_diff / dens_pre - 1) < 0.05
assert t_pre / dens_pre > t_zero / dens_zero > 1

# Warmer device, same currents in mA, lifetime held fixed
T0, warming = 60.0, 20.0                                # K
th_factor = np.exp(warming / T0)
warm_zero = delay_formula(drive, 0.0, th_factor)
warm_pre = delay_formula(drive, prebias, th_factor)
for b, value in [(0.0, warm_zero), (prebias, warm_pre)]:
    check = delay_quadrature(drive, b, recomb_constant, th_factor * n_th)
    assert abs(check / value - 1) < 1e-6

# Parasitic capacitance charged by a current source (pF V = mA ns).
# The junction term with prebias uses the nondegenerate law, which gives only
# about half the rise that Fermi statistics give at this carrier density;
# the charging time stays near 0.02 ns either way.
cap_pF, series_ohm, wavelength = 3.0, 5.0, 1.55e-6
V_photon = const.h * const.c / (wavelength * const.e)
kT_volt = const.k * 300 / const.e
I_mA = drive * I_th_mA
step_mA = (drive - prebias) * I_th_mA
swing_zero = V_photon + series_ohm * I_mA * 1e-3
swing_pre = (series_ohm * step_mA * 1e-3
             + 2 * kT_volt * np.log(1 / prebias))
charge_zero = cap_pF * swing_zero / I_mA
charge_pre = cap_pF * swing_pre / step_mA

# Adiabatic heating bound and gain compression at half the steady light
heat_capacity = 1.5                                     # J/(cm^3 K)
heating = (I_mA * 1e-3 * V_photon * t_zero * 1e-9
           / (heat_capacity * volume))
compression = 1.5e-17                                   # cm^3
steady_photons = (drive - 1) * rate_th * tau_p
gain_loss = compression * confinement * 0.5 * steady_photons / volume

print(f"active length, width: {length_um:.0f}, {width_um:.0f} um")
print(f"active thickness: {thick_um:.2f} um")
print(f"active volume: {volume:.2e} cm^3")
print(f"threshold density: {N_th:.2e} cm^-3")
print(f"transparency density: {N_tr:.2e} cm^-3")
print(f"A: {A_s:.1e} s^-1")
print(f"B: {B_s:.1e} cm^3/s")
print(f"C: {C_s:.1e} cm^6/s")
print(f"lifetime tau at threshold: {tau:.3f} ns")
print(f"threshold current: {I_th_mA:.3f} mA")
print(f"drive current: {I_mA:.3f} mA")
print(f"90% prebias current: {prebias * I_th_mA:.3f} mA")
print(f"ln 2, ln 1.1: {np.log(2):.4f}, {np.log(1.1):.5f}")
print(f"delay, zero bias: {t_zero:.4f} ns")
print(f"delay, 90% prebias: {t_pre:.4f} ns = {t_pre * 1e3:.1f} ps")
print(f"delay saved by prebias: {t_zero - t_pre:.4f} ns")
print(f"ratio of delays: {t_zero / t_pre:.3f}")
print(f"rate eqs, carriers, zero bias: {cross_zero:.4f} ns")
print(f"rate eqs, carriers, prebias: {cross_pre:.4f} ns")
print(f"confinement factor: {confinement:.2f}")
print(f"gain slope: {gain_slope:.1e} cm^2")
print(f"group index: {group_index:.1f}")
print(f"spontaneous fraction beta: {beta:.1e}")
print(f"cavity loss = modal gain: {modal_gain:.1f} cm^-1")
print(f"photon lifetime: {tau_p * 1e3:.3f} ps")
print(f"steady photon number: {steady_photons:.3e}")
print(f"light lag, zero bias: {lag_zero:.4f} ns")
print(f"light lag, prebias: {lag_pre:.4f} ns")
print(f"light lag, estimate: {lag_estimate(drive):.4f} ns")
print(f"half-light delay, zero bias: {light_zero:.4f} ns")
print(f"half-light delay, prebias: {light_pre:.4f} ns")
print(f"ratio of half-light delays: {light_zero / light_pre:.3f}")
print(f"differential lifetime: {tau_diff:.4f} ns")
print(f"R(N) carrier delay, zero bias: {dens_zero:.4f} ns")
print(f"R(N) carrier delay, prebias: {dens_pre:.4f} ns")
print(f"tau' ln 1.1: {t_pre_diff:.4f} ns")
print(f"constant tau / R(N), zero bias: {t_zero / dens_zero:.3f}")
print(f"constant tau / R(N), prebias: {t_pre / dens_pre:.3f}")
print(f"R(N) half-light, zero bias: {both_zero[1]:.4f} ns")
print(f"R(N) half-light, prebias: {both_pre[1]:.4f} ns")
print(f"R(N) half-light ratio: {both_zero[1] / both_pre[1]:.3f}")
print(f"capacitance, series R: {cap_pF:.1f} pF, {series_ohm:.1f} ohm")
print(f"voltage swing, zero bias: {swing_zero:.3f} V")
print(f"voltage swing, prebias: {swing_pre:.4f} V")
print(f"charging time, zero bias: {charge_zero:.3f} ns")
print(f"charging time, prebias: {charge_pre:.4f} ns")
print(f"heat capacity: {heat_capacity:.1f} J/(cm^3 K)")
print(f"self-heating bound, zero bias: {heating:.3f} K")
print(f"compression coefficient: {compression:.1e} cm^3")
print(f"gain compression at half light: {100 * gain_loss:.3f} %")
print(f"warming, T0: {warming:.0f} K, {T0:.0f} K")
print(f"threshold factor when warm: {th_factor:.4f}")
print(f"prebias / warm threshold: {prebias / th_factor:.4f}")
print(f"warm delay, zero bias: {warm_zero:.4f} ns")
print(f"warm delay, same prebias: {warm_pre:.4f} ns")
print(f"warm ratio of delays: {warm_zero / warm_pre:.3f}")
print("tests ok")
```

It prints:

```
active length, width: 300, 2 um
active thickness: 0.05 um
active volume: 3.00e-11 cm^3
threshold density: 2.00e+18 cm^-3
transparency density: 1.20e+18 cm^-3
A: 1.0e+08 s^-1
B: 1.0e-10 cm^3/s
C: 5.0e-29 cm^6/s
lifetime tau at threshold: 2.000 ns
threshold current: 4.807 mA
drive current: 9.613 mA
90% prebias current: 4.326 mA
ln 2, ln 1.1: 0.6931, 0.09531
delay, zero bias: 1.3863 ns
delay, 90% prebias: 0.1906 ns = 190.6 ps
delay saved by prebias: 1.1957 ns
ratio of delays: 7.273
rate eqs, carriers, zero bias: 1.3863 ns
rate eqs, carriers, prebias: 0.1908 ns
confinement factor: 0.06
gain slope: 1.0e-15 cm^2
group index: 3.6
spontaneous fraction beta: 3.0e-05
cavity loss = modal gain: 48.0 cm^-1
photon lifetime: 2.502 ps
steady photon number: 7.505e+04
light lag, zero bias: 0.1569 ns
light lag, prebias: 0.1569 ns
light lag, estimate: 0.1539 ns
half-light delay, zero bias: 1.5433 ns
half-light delay, prebias: 0.3477 ns
ratio of half-light delays: 4.438
differential lifetime: 0.9091 ns
R(N) carrier delay, zero bias: 1.2432 ns
R(N) carrier delay, prebias: 0.0896 ns
tau' ln 1.1: 0.0866 ns
constant tau / R(N), zero bias: 1.115
constant tau / R(N), prebias: 2.127
R(N) half-light, zero bias: 1.4028 ns
R(N) half-light, prebias: 0.2494 ns
R(N) half-light ratio: 5.626
capacitance, series R: 3.0 pF, 5.0 ohm
voltage swing, zero bias: 0.848 V
voltage swing, prebias: 0.0319 V
charging time, zero bias: 0.265 ns
charging time, prebias: 0.0181 ns
heat capacity: 1.5 J/(cm^3 K)
self-heating bound, zero bias: 0.237 K
compression coefficient: 1.5e-17 cm^3
gain compression at half light: 0.113 %
warming, T0: 20 K, 60 K
threshold factor when warm: 1.3956
prebias / warm threshold: 0.6449
warm delay, zero bias: 2.3934 ns
warm delay, same prebias: 1.1977 ns
warm ratio of delays: 1.998
tests ok
```
